# How the ion flux to a magnetron target responds to field, angle and temperature

## Question

A flat patch in the race-track region of a copper magnetron target faces a steady model plasma of Cu⁺ ions (mass 63.5 amu). The uniform magnetic field meets the target at angle $\alpha$, measured from its surface. Assumed values are $\alpha$ = 10°, $B$ = 0.2 T, $kT_e$ = 3 eV, ion mean free path $\lambda_i$ = 0.5 m and plasma density $n_0$ = 10¹⁸ m⁻³ at the entrance of the magnetic presheath.

How do the presheath's thickness, its potential drop and the ion flux to the target respond if (a) $B$, (b) $\alpha$ or (c) $T_e$ is doubled, with all other inputs, including $n_0$, held fixed?

## The result to use

Let $x$ point toward the target, $\mathbf B=B(s,0,c)$, $s=\sin\alpha$, $c=\cos\alpha$, $u_B=\sqrt{kT_e/m}$, $\omega=eB/m$ and $\rho_s=u_B/\omega$. The premises are $\lambda_D\ll\rho_s\ll\lambda_i$, cold ions, Boltzmann electrons, and no ionization or collisions in the planar presheath and sheath.

Quasineutrality and continuity turn the ion momentum equations into

$$\left(v_x-\frac{u_B^2}{v_x}\right)v_x'=\omega c\,v_y,\quad v_xv_y'=\omega(s v_z-c v_x),\quad v_xv_z'=-\omega s\,v_y .$$

Small disturbances $e^{\kappa x}$ of a flow $u_0$ along $\mathbf B$ obey, besides $\kappa=0$,

$$\kappa^2=\frac{\omega^2(u_0^2-u_B^2)}{u_0^2(u_B^2-u_0^2s^2)} .$$

For $u_0s<u_B$, a flow with $u_0<u_B$ oscillates, so a monotonic presheath needs $u_0\ge u_B$. Take $u_0=u_B$ and $w=v_x/u_B$. Energy and momentum conservation then give

$$G=\frac{v_y^2}{u_B^2}=1+2\ln\frac ws-w^2-\frac{[2-s(w+1/w)]^2}{c^2},\qquad \frac{dG}{dw}=\frac{2(1-w^2)(w-s)^2}{c^2w^3}.$$

Since $G(s)=0$ and $dG/dw>0$ for $s<w<1$, the branch $v_y<0$ accelerates the ions to $w=1$. There the gradient diverges and the quasineutral layer ends, with normal speed $u_B$. Continuity gives the exit density $n_0s$, hence the drop $D$ and flux $\Gamma$:

$$D=-\frac{kT_e}{e}\ln\sin\alpha,\qquad \Gamma=n_0u_B\sin\alpha .$$

The entrance is approached asymptotically, so measure thickness over the second half of the drop:

$$\ell=\rho_s\int_{\sqrt s}^{1}\frac{1/w-w}{c\sqrt G}\,dw .$$

## Predict by reasoning

- **(a) Double $B$.** Neither $D$ nor $\Gamma$ contains $B$. Both stay fixed, while $\rho_s$ and $\ell$ halve.
- **(b) Double $\alpha$.** The flux rises by $\sin2\alpha/\sin\alpha=2\cos\alpha$, less than a doubling. The drop shrinks because the density falls less. The scale $\rho_s$ is unchanged; $\ell$ needs the integral.
- **(c) Double $T_e$.** Speed, flux and thickness rise by $\sqrt2$; the drop doubles.

## Check by calculation

Here $\lambda_D$ uses the exit density.

| Case | $\lambda_D$ (µm) | $\rho_s$ (mm) | $\ell$ (mm) | $D$ (V) | $\Gamma$ (m⁻² s⁻¹) |
|---|---|---|---|---|---|
| Start | 30.9 | 7.03 | 5.22 | 5.25 | 3.71 × 10²⁰ |
| (a) $2B$ | 30.9 | 3.51 | 2.61 | 5.25 | 3.71 × 10²⁰ |
| (b) $2\alpha$ | 22.0 | 7.03 | 4.80 | 3.22 | 7.30 × 10²⁰ |
| (c) $2T_e$ | 43.7 | 9.94 | 7.39 | 10.5 | 5.24 × 10²⁰ |

The flux factors are 1 for (a), 1.97 for (b) and 1.41 for (c). In (b), $\ell$ changes by a factor of 0.919. In every case $\ell$ lies between $\rho_s/2$ and $\rho_s$, and the required ordering of lengths is kept.